# The Cauchy Relation for Cubic Crystals with Central Pair Forces: a program that tests the result

```python
"""Cauchy relation c12 = c44 for an unstressed cubic crystal of static atoms,
each at an inversion centre, bound by central pair potentials phi(r).
Lattice sum under test (one atom per cell, volume omega, neighbours R):
  C_ijkl = 1/(2 omega) sum (phi'' - phi'/R) R_i R_j R_k R_l / R^2
Under pressure p the stress-strain coefficients obey c12 - c44 = 2 p.
An embedding energy G(rho) adds G'' W^2 / omega to c12 - c44, where
W = d rho / d eta_11 and eta is the Lagrangian strain.
Internal units: angstrom, eV, kelvin. Elastic constants are printed in GPa.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, root

GPA = const.e * 1e30 / 1e9          # GPa per (eV / angstrom^3)
KB = const.k / const.e              # eV / K
ONE = np.eye(3)


def stretch(eta):
    """Symmetric deformation gradient with Lagrangian strain eta."""
    w, v = np.linalg.eigh(ONE + 2 * eta)
    return (v * np.sqrt(w)) @ v.T


def elastic(energy, volume, h=1e-3):
    """C11, C12, C44 from second differences of energy(deformation)."""
    def e(e1, e2, g):
        return energy(stretch(np.array(
            [[e1, 0, 0], [0, e2, g / 2], [0, g / 2, 0]], float)))
    e0 = e(0, 0, 0)

    def second(s):
        c11 = (e(s, 0, 0) - 2 * e0 + e(-s, 0, 0)) / s**2
        c12 = (e(s, s, 0) - e(s, -s, 0) - e(-s, s, 0)
               + e(-s, -s, 0)) / (4 * s**2)
        c44 = (e(0, 0, s) - 2 * e0 + e(0, 0, -s)) / s**2
        return np.array([c11, c12, c44])
    return (4 * second(h) - second(2 * h)) / (3 * volume)


def morse(r, depth, alpha, r0):
    """Morse potential and its first two derivatives."""
    x = np.exp(-alpha * (r - r0))
    return (depth * (x * x - 2 * x), -2 * alpha * depth * (x * x - x),
            2 * alpha**2 * depth * (2 * x * x - x))


# ---------- fcc metal with rough copper-like inputs ----------
a0, e_coh, bulk = 3.6, 3.5, 140.0
omega = a0**3 / 4
half = np.array([n for n in itertools.product(range(-4, 5), repeat=3)
                 if sum(n) % 2 == 0 and 0 < np.dot(n, n) <= 16])
R = half * a0 / 2
dist = np.linalg.norm(R, axis=1)


def lattice_sum(params):
    _, d1, d2 = morse(dist, *params)
    w = (d2 - d1 / dist) / dist**2 / (2 * omega)
    return w * R[:, 0]**4, w * R[:, 0]**2 * R[:, 1]**2


def fitted(alpha):
    """Depth and r0 giving zero pressure and the cohesive energy at a0."""
    x = np.exp(-alpha * dist)
    r0 = np.log((dist * x).sum() / (dist * x * x).sum()) / alpha
    return -e_coh / (0.5 * morse(dist, 1.0, alpha, r0)[0].sum()), alpha, r0


def bulk_error(alpha):
    s11, s12 = lattice_sum(fitted(alpha))
    return (s11.sum() + 2 * s12.sum()) / 3 * GPA - bulk


pair = fitted(brentq(bulk_error, 0.8, 2.5, xtol=1e-13))


def static(F):
    return 0.5 * morse(np.linalg.norm(R @ F.T, axis=1), *pair)[0].sum()


c_num = elastic(static, omega) * GPA
s11, s12 = lattice_sum(pair)
c_sum = np.array([s11.sum(), s12.sum(), s12.sum()]) * GPA
assert np.allclose(c_num, c_sum, atol=2e-3)
assert abs(c_num[1] - c_num[2]) < 2e-3
print(f"Inputs: a = {a0/10:.2f} nm, E_coh = {e_coh} eV, B = {bulk:.0f} GPa")
print(f"Volume per atom: {omega/1000:.6f} nm^3; neighbours: {len(R)}")
print(f"Morse depth: {pair[0]:.4f} eV")
print(f"Morse alpha: {pair[1]*10:.3f} 1/nm; r0: {pair[2]/10:.4f} nm")
print("Shell: number, distance nm, pressure, c11, c12 parts in GPa")
p_parts = -morse(dist, *pair)[1] * dist / (6 * omega) * GPA
norm2 = (half**2).sum(axis=1)
for n2 in sorted(set(norm2)):
    m = norm2 == n2
    print(f"  {m.sum():2d}  {dist[m][0]/10:.4f}  {p_parts[m].sum():8.3f}"
          f"  {s11[m].sum()*GPA:8.3f}  {s12[m].sum()*GPA:8.3f}")
print(f"Sum of pressure parts: {abs(p_parts.sum()):.3f} GPa")
print("Pair model, energy differences: c11, c12, c44 = "
      + ", ".join(f"{c:.2f}" for c in c_num) + " GPa")
print("Pair model, lattice sum: c11, c12 = c44: "
      f"{c_sum[0]:.2f}, {c_sum[1]:.2f} GPa")


# ---------- hydrostatic stress ----------
def pressure(lam, d=1e-4):
    de = static((lam + d) * ONE) - static((lam - d) * ONE)
    return -de / (omega * ((lam + d)**3 - (lam - d)**3)) * GPA


def virial(F):
    r = R @ F.T
    s = np.linalg.norm(r, axis=1)
    d1 = morse(s, *pair)[1]
    return (r.T * (d1 / s)) @ r / (2 * omega * np.linalg.det(F)) * GPA


for target in (-0.3, 10.0):
    lam = brentq(lambda x: pressure(x) - target, 0.95, 1.02, xtol=1e-14)
    h = 1e-4
    axial, shear = np.zeros((3, 3)), np.zeros((3, 3))
    axial[0, 0] = h
    shear[1, 2] = shear[2, 1] = h / 2
    b12 = (virial((ONE + axial) * 1.0 @ (lam * ONE))
           - virial((ONE - axial) @ (lam * ONE)))[1, 1] / (2 * h)
    b44 = (virial((ONE + shear) @ (lam * ONE))
           - virial((ONE - shear) @ (lam * ONE)))[1, 2] / (2 * h)
    assert abs(b12 - b44 - 2 * target) < 2e-3
    print(f"p = {target:.1f} GPa: c12 = {b12:.2f}, c44 = {b44:.2f}, "
          f"c12-c44 = {b12-b44:.3f} GPa")


# ---------- two sublattices: rocksalt and diamond, reduced units ----------
like = np.array([n for n in itertools.product((-1, 0, 1), repeat=3)
                 if np.dot(n, n) == 2]) / 2
rocksalt = np.vstack([ONE, -ONE]) / 2
diamond = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4
skew = np.array([[.02, .01, -.015], [.01, -.01, .02], [-.015, .02, .01]])


def two_sublattices(unlike, r_unlike):
    def energy(F, u):
        r = np.linalg.norm(unlike @ F.T + u, axis=1)
        s = np.linalg.norm(like @ F.T, axis=1)
        same = morse(s, 0.3, 6, 0.74)[0] + morse(s, 0.7, 6, 0.74)[0]
        return morse(r, 1, 6, r_unlike)[0].sum() + 0.5 * same.sum()

    def gradient(u, F):
        v = unlike @ F.T + u
        r = np.linalg.norm(v, axis=1)
        return (morse(r, 1, 6, r_unlike)[1] / r) @ v

    def slope(x):
        return (energy((x + 1e-5) * ONE, 0)
                - energy((x - 1e-5) * ONE, 0)) / 2e-5
    lam = brentq(slope, 0.9, 1.15, xtol=1e-14)

    def shift(F):
        return root(gradient, [.01, -.007, .004], args=(F * lam,),
                    tol=1e-13).x
    hess = np.array([(gradient(1e-5 * v, lam * ONE)
                      - gradient(-1e-5 * v, lam * ONE)) / 2e-5 for v in ONE])
    assert np.linalg.eigvalsh((hess + hess.T) / 2).min() > 0
    vol = lam**3 / 4
    fixed = elastic(lambda F: energy(F * lam, 0), vol)
    free = elastic(lambda F: energy(F * lam, shift(F)), vol)
    push = np.linalg.norm(gradient(np.zeros(3), stretch(skew) * lam))
    gam = np.zeros((3, 3))
    gam[1, 2] = gam[2, 1] = 0.005
    bond = morse(np.linalg.norm(unlike[0]) * lam, 1, 6, r_unlike)[1]
    return fixed, free, push, np.linalg.norm(shift(stretch(gam))) / lam, bond


salt = two_sublattices(rocksalt, 0.485)
dia = two_sublattices(diamond, 0.42)
assert abs(salt[4]) > 1e-2 and abs(dia[4]) > 1e-2   # bonds carry force
assert salt[2] < 1e-12 and dia[2] > 1e-3
assert abs(salt[1][1] / salt[1][2] - 1) < 1e-4
assert abs(dia[0][1] / dia[0][2] - 1) < 1e-4
assert abs(dia[1][1] / dia[0][1] - 1) < 1e-4
assert 0 < dia[1][2] < 0.95 * dia[1][1]
print(f"Rocksalt model, relaxed c44/c12: {salt[1][2]/salt[1][1]:.5f}")
print(f"Diamond model, clamped c44/c12: {dia[0][2]/dia[0][1]:.5f}")
print(f"Diamond model, relaxed c44/c12: {dia[1][2]/dia[1][1]:.5f}")
print(f"Diamond sublattice shift at shear 0.01: {dia[3]:.5f} a")

# ---------- many-body bonding: second-moment (Gupta) model ----------
p_rep = 11.0
q_att = 9 * bulk / GPA * omega / (e_coh * p_rep)
band = e_coh * p_rep / (p_rep - q_att)       # attractive energy per atom
repulsion = e_coh * q_att / (p_rep - q_att)  # repulsive energy per atom
near = R[norm2 == 2]
r_nn = a0 / np.sqrt(2)


def gupta(F):
    x = np.linalg.norm(near @ F.T, axis=1) / r_nn - 1
    rho = np.exp(-2 * q_att * x).sum()
    return (repulsion / 12 * np.exp(-p_rep * x).sum()
            - band * np.sqrt(rho / 12))


g = elastic(gupta, omega) * GPA
assert abs(gupta(ONE) + e_coh) < 1e-12
assert abs(gupta(1.00001 * ONE) - gupta(0.99999 * ONE)) / 2e-5 < 1e-6
assert abs((g[0] + 2 * g[1]) / 3 - bulk) < 1e-2
W = (-2 * q_att / r_nn * near[:, 0]**2 / r_nn).sum()
G2 = band / np.sqrt(12) / 4 * 12**-1.5
many_body = G2 * W**2 / omega * GPA
assert abs(g[1] - g[2] - many_body) < 1e-2
print(f"Gupta model: p = {p_rep:.0f}, q = {q_att:.3f}")
print(f"Gupta band energy: {band:.3f} eV; repulsion: {repulsion:.3f} eV")
print(f"Gupta W = {W:.3f}, G'' = {G2:.6f} eV")
print("Gupta c11, c12, c44 = " + ", ".join(f"{c:.2f}" for c in g) + " GPa")
print(f"Many-body c12-c44, formula: {many_body:.2f} GPa")
print(f"Anisotropy 2c44/(c11-c12): pair {2*c_num[2]/(c_num[0]-c_num[1]):.3f},"
      f" Gupta {2*g[2]/(g[0]-g[1]):.3f}")

# ---------- vibrations at the temperature of use ----------
T_use, mass = 373.0, 63.5 * const.atomic_mass


def vibrating(mesh):
    grid = (np.arange(mesh) + 0.5) / mesh
    k = np.array(list(itertools.product(grid, repeat=3)))
    weight = 1 - np.cos(2 * np.pi * k @ half.T)

    def quanta(F):
        r = R @ F.T
        s = np.linalg.norm(r, axis=1)
        _, d1, d2 = morse(s, *pair)
        n = r / s[:, None]
        K = ((d2 - d1 / s)[:, None, None] * n[:, :, None] * n[:, None, :]
             + (d1 / s)[:, None, None] * ONE)
        w2 = np.linalg.eigvalsh((weight @ K.reshape(-1, 9)).reshape(-1, 3, 3))
        assert w2.min() > 0
        return const.hbar * np.sqrt(w2 * const.e * 1e20 / mass) / const.e

    def vib_free(w, T):
        return (w / 2 + KB * T * np.log1p(-np.exp(-w / (KB * T)))
                ).sum() / len(k)

    def entropy(w, T):
        x = w / (KB * T)
        return KB * (x / np.expm1(x) - np.log1p(-np.exp(-x))).sum() / len(k)

    def total(F):
        return static(F) + vib_free(quanta(F), T_use)

    def slope(x):
        return (total((x + 1e-4) * ONE) - total((x - 1e-4) * ONE)) / 2e-4
    lam = brentq(slope, 1.0, 1.025, xtol=1e-11)
    vol = omega * lam**3
    iso = elastic(lambda F: total(F * lam), vol) * GPA
    w0 = quanta(lam * ONE)
    s0 = entropy(w0, T_use)

    def fixed_entropy(F):
        w = quanta(F * lam)
        T = brentq(lambda t: entropy(w, t) - s0, 250, 550, xtol=1e-10)
        return static(F * lam) + vib_free(w, T) + T * s0
    adi = elastic(fixed_entropy, vol) * GPA
    h = 1e-4
    axial = np.diag([h, 0, 0])
    ds = (entropy(quanta(stretch(axial) * lam), T_use)
          - entropy(quanta(stretch(-axial) * lam), T_use)) / (2 * h)
    cv = T_use * (entropy(w0, T_use + 1) - entropy(w0, T_use - 1)) / 2
    return lam, iso, adi, T_use * ds**2 / (cv * vol) * GPA, cv / KB, w0.max()


coarse, fine = vibrating(10), vibrating(14)
lam, iso, adi, gain, cv, top = fine
mesh_change = abs((iso[1] - iso[2]) - (coarse[1][1] - coarse[1][2]))
assert mesh_change < 0.1
assert abs(adi[1] - iso[1] - gain) < 0.02
assert abs(adi[2] - iso[2]) < 0.02
print(f"T = {T_use:.0f} K, mass = {mass/const.atomic_mass:.1f} u")
print(f"Highest phonon energy on mesh: {top*1000:.2f} meV")
print(f"Lattice constant at T: {a0*lam/10:.5f} nm; C_v: {cv:.3f} k_B")
print("Isothermal c11, c12, c44 = "
      + ", ".join(f"{c:.2f}" for c in iso) + " GPa")
print("Adiabatic c11, c12, c44 = "
      + ", ".join(f"{c:.2f}" for c in adi) + " GPa")
print(f"c12-c44 isothermal: {iso[1]-iso[2]:.2f} GPa; "
      f"adiabatic: {adi[1]-adi[2]:.2f} GPa")
print(f"Adiabatic gain of c12, formula: {gain:.2f} GPa")
print(f"Change of isothermal c12-c44 with mesh: {mesh_change:.3f} GPa")
print("all good")
```

Running it gives:

```
Inputs: a = 0.36 nm, E_coh = 3.5 eV, B = 140 GPa
Volume per atom: 0.011664 nm^3; neighbours: 140
Morse depth: 0.3399 eV
Morse alpha: 13.581 1/nm; r0: 0.2854 nm
Shell: number, distance nm, pressure, c11, c12 parts in GPa
  12  0.2546    51.021   371.545   185.773
   6  0.3600   -10.558   -32.763     0.000
  24  0.4409   -23.786   -73.309   -36.654
  12  0.5091    -5.890   -22.284   -11.142
  24  0.5692    -5.987   -42.039    -4.614
   8  0.6235    -1.057    -3.306    -3.306
  48  0.6735    -3.493   -17.641    -8.820
   6  0.7200    -0.249    -2.675     0.000
Sum of pressure parts: 0.000 GPa
Pair model, energy differences: c11, c12, c44 = 177.53, 121.24, 121.24 GPa
Pair model, lattice sum: c11, c12 = c44: 177.53, 121.24 GPa
p = -0.3 GPa: c12 = 119.92, c44 = 120.52, c12-c44 = -0.600 GPa
p = 10.0 GPa: c12 = 163.34, c44 = 143.34, c12-c44 = 20.000 GPa
Rocksalt model, relaxed c44/c12: 1.00000
Diamond model, clamped c44/c12: 1.00000
Diamond model, relaxed c44/c12: 0.89632
Diamond sublattice shift at shear 0.01: 0.00196 a
Gupta model: p = 11, q = 2.383
Gupta band energy: 4.468 eV; repulsion: 0.968 eV
Gupta W = -19.061, G'' = 0.007756 eV
Gupta c11, c12, c44 = 190.65, 114.68, 75.97 GPa
Many-body c12-c44, formula: 38.71 GPa
Anisotropy 2c44/(c11-c12): pair 4.307, Gupta 2.000
T = 373 K, mass = 63.5 u
Highest phonon energy on mesh: 43.26 meV
Lattice constant at T: 0.36161 nm; C_v: 2.821 k_B
Isothermal c11, c12, c44 = 166.05, 115.52, 113.79 GPa
Adiabatic c11, c12, c44 = 168.13, 117.60, 113.79 GPa
c12-c44 isothermal: 1.73 GPa; adiabatic: 3.81 GPa
Adiabatic gain of c12, formula: 2.08 GPa
Change of isothermal c12-c44 with mesh: 0.055 GPa
all good
```
